# Why the Heisenberg-model spin is not the physical electron spin

## Question

I describe a Mott insulator by the half-filled one-band Hubbard model and replace it, for \(t\ll U\), by a Heisenberg model with \(J=4t^2/U\). I then compute the staggered moment and the neutron intensity by evaluating \(S_i^z\) in the Heisenberg states.

Is that \(S_i^z\) the spin of the electrons on site \(i\)? I would have said yes. The spin operator commutes with the interaction \(U\), it creates no doubly occupied sites, and on singly occupied sites it is the ordinary spin-1/2 operator. Where could a correction come from, and how large would it be at \(t/U=0.1\)?

## Answer

The two spins are different operators. The Heisenberg model acts on states \(|\phi\rangle\) with one electron per site, whereas the physical state \(|\Psi\rangle\) also contains empty and doubly occupied sites. The canonical transformation that removes them from the Hamiltonian must also be applied to the observable.

### The transformed state

Set \(\hbar=1\) and write \(H=T+V\), with

\[
T=-\sum_{i<j,\sigma}t_{ij}\,(c^\dagger_{i\sigma}c_{j\sigma}+c^\dagger_{j\sigma}c_{i\sigma}),\qquad V=U\sum_i n_{i\uparrow}n_{i\downarrow},
\]

and real \(t_{ij}\). Let \(P\) project on singly occupied states and \(Q=1-P\). The effective Hamiltonian is \(Pe^{S}He^{-S}P\), where \(S\) is anti-Hermitian, connects only \(P\) with \(Q\), and is chosen so that \(e^SHe^{-S}\) does not connect them. Physical and effective states are related by \(|\Psi\rangle=e^{-S}|\phi\rangle\).

At first order the condition is \(Q([S_1,V]+T)P=0\). Here \(VP=0\), and every hop out of a singly occupied state makes one doubly occupied site, of energy \(U\). Hence \(-US_1P+TP=0\), or \(S_1P=TP/U\). Define

\[
A=-S_1P=-\frac{TP}{U}.
\]

Since \(S_1\) is anti-Hermitian, \(PS_1^2P=-A^\dagger A\). Expanding \(e^{-S}\) to second order gives

\[
|\Psi\rangle=\left(1+A-\tfrac12A^\dagger A-S_2\right)|\phi\rangle+\dots
\]

The term \(-\tfrac12A^\dagger A\) preserves the norm. The term \(S_2|\phi\rangle\) lies in \(Q\). A site spin \(O=S_i^z\) does not connect \(P\) with \(Q\), so \(S_2\) could enter only together with \(A\), at third order. Therefore

\[
O_{\rm eff}=O+A^\dagger OA-\tfrac12\{A^\dagger A,O\}+\dots \tag{1}
\]

The commutation of \(O\) with \(V\) removes the first-order term, but not the second-order ones.

Odd orders vanish. The replacement \(c_{i\uparrow}\to c^\dagger_{i\downarrow}\), \(c_{i\downarrow}\to-c^\dagger_{i\uparrow}\) leaves all site spins unchanged and turns \(T\) into \(-T\). It changes \(V\) by \(U\sum_i(1-n_i)\), which is zero at half filling. On singly occupied states it commutes with every spin operator, so it is a mere phase there. Thus \(O_{\rm eff}\) is even in the hopping, and the next correction is of fourth order.

### What one bond does

On a bond \((i,j)\) let \(|{\uparrow\downarrow}\rangle=c^\dagger_{i\uparrow}c^\dagger_{j\downarrow}|0\rangle\), \(|{\downarrow\uparrow}\rangle=c^\dagger_{i\downarrow}c^\dagger_{j\uparrow}|0\rangle\) and \(|d_i\rangle=c^\dagger_{i\uparrow}c^\dagger_{i\downarrow}|0\rangle\). Moving one electron gives

\[
T|{\uparrow\downarrow}\rangle=-t_{ij}(|d_i\rangle+|d_j\rangle),\qquad
T|{\downarrow\uparrow}\rangle=+t_{ij}(|d_i\rangle+|d_j\rangle).
\]

The second sign comes from reordering the two creation operators. For the singlet \(|s\rangle=(|{\uparrow\downarrow}\rangle-|{\downarrow\uparrow}\rangle)/\sqrt2\) this yields

\[
T|s\rangle=-\sqrt2\,t_{ij}(|d_i\rangle+|d_j\rangle),
\]

with squared norm \(4t_{ij}^2\). The triplet with \(S^z=0\) gives zero by cancellation, and the other two are blocked by the Pauli principle.

Hops on different bonds leave the empty and doubly occupied sites in different places, so the resulting states are orthogonal. With the singlet projector \(P_s^{ij}=\tfrac14-\mathbf S_i\cdot\mathbf S_j\),

\[
A^\dagger A=\sum_{i<j}\frac{4t_{ij}^2}{U^2}\,P_s^{ij}. \tag{2}
\]

The same quantity gives the exchange. The second-order energy is \(A^\dagger VA+A^\dagger TP+PTA\). Since \(TP=-UA\), this equals \((1-2)\,UA^\dagger A=-UA^\dagger A\), which is \(\sum J_{ij}(\mathbf S_i\cdot\mathbf S_j-\tfrac14)\) with \(J_{ij}=4t_{ij}^2/U\). The admixture that produces \(J\) also changes the spin operator.

### The physical spin in the effective model

Insert \(O=S_i^z\) in (1). For a bond that does not touch \(i\), \(S_i^z\) commutes with the hop, and the two second-order terms cancel. For a bond that touches \(i\), the site is empty or doubly occupied after the hop and has no spin, so \(A^\dagger S_i^zA\) vanishes. What remains is

\[
-\frac12\sum_j\frac{4t_{ij}^2}{U^2}\left\{\tfrac14-\mathbf S_i\cdot\mathbf S_j,\;S_i^z\right\}.
\]

For spin 1/2, \(\{S_i^a,S_i^b\}=\delta_{ab}/2\), so \(\{\mathbf S_i\cdot\mathbf S_j,S_i^z\}=S_j^z/2\). Also \(\{\tfrac14,S_i^z\}=S_i^z/2\). The anticommutator is \((S_i^z-S_j^z)/2\), and

\[
S^z_{i,\rm eff}=S_i^z-\sum_j\frac{t_{ij}^2}{U^2}\,(S_i^z-S_j^z)+O(t^4/U^4). \tag{3}
\]

Rotation symmetry gives the same form for the other components. Summed over \(i\), the correction cancels, as it must: total spin is conserved by hopping.

Now take uniform hopping \(t\) to \(z\) neighbours on the opposite sublattice, and \(M=\sum_i\epsilon_iS_i^z\) with \(\epsilon_i=\pm1\). The term \(S_i^z\) in the bracket of (3) contributes \(zM\). The term \(-S_j^z\) contributes another \(zM\), because \(\epsilon_i=-\epsilon_j\). Thus

\[
M_{\rm eff}=\left(1-2z\frac{t^2}{U^2}\right)M. \tag{4}
\]

A Néel product state shows the meaning. There \(\langle P_s\rangle=1/2\), so each bond is charge-excited with probability \(2t^2/U^2\). A site is spinless with probability \(2zt^2/U^2\), which is the fractional loss of moment.

Hopping within one sublattice has \(\epsilon_i=\epsilon_j\), so the two contributions cancel. It does not change the operator \(M_{\rm eff}\) at this order, although it can change the state.

### Neutron intensity

On a Bravais lattice, where translations relate all sites to one another, the Fourier component \(S_{\mathbf q}\) is multiplied by

\[
F_{\mathbf q}=1-z\frac{t^2}{U^2}(1-\gamma_{\mathbf q}),
\]

where \(\gamma_{\mathbf q}\) is the average of \(\cos(\mathbf q\cdot\mathbf d)\) over neighbour vectors \(\mathbf d\). There is no reduction at \(\mathbf q=0\), and the largest is where \(\gamma_{\mathbf q}\) is lowest. On a bipartite lattice this is the staggered wavevector, where \(\gamma=-1\); on the triangular lattice \(\gamma\) does not fall below \(-1/2\), and on fcc not below \(-1/3\).

To second order in \(t/U\), every matrix element between two states of the spin band carries \(F_{\mathbf q}\), so intensities carry \(F_{\mathbf q}^2\). For the Néel Bragg peak of a bipartite lattice this is \(1-4zt^2/U^2\) at leading order. I assume here that the spin density is centred on the sites with one common form factor; overlap density and spin on ligands are left out.

Some weight reappears at energies near \(U\). For \(O=\sum_if_iS_i^z\), the transformed operator has a first-order part leading out of \(P\), namely \(OA-AO\). On a bond it equals \(-A(f_iS_i^z+f_jS_j^z)\), since both sites are spinless after the hop. Split the bracket into sum and difference:

\[
f_iS_i^z+f_jS_j^z=\tfrac12(f_i+f_j)(S_i^z+S_j^z)+\tfrac12(f_i-f_j)(S_i^z-S_j^z).
\]

The first part produces no singlet, so the hop rejects it. The second turns the \(S^z=0\) triplet into the singlet. By (2) the weight is

\[
W_U=\sum_{i<j}\frac{t_{ij}^2}{U^2}|f_i-f_j|^2\langle P_{T0}^{ij}\rangle, \tag{5}
\]

with \(P_{T0}=\tfrac14+\mathbf S_i\cdot\mathbf S_j-2S_i^zS_j^z\) the projector on that triplet. This grows as the number of sites \(N\), while the weight of a Bragg peak grows as \(N^2\). It therefore does not restore the peak.

The local sum rule checks the bookkeeping. For one site, the square of (3) gives \(\tfrac14-\sum_j(t_{ij}^2/U^2)\langle\tfrac12-2S_i^zS_j^z\rangle\) in the spin band. Equation (5) adds \(\sum_j(t_{ij}^2/U^2)\langle P_{T0}^{ij}\rangle\). The sum is

\[
\frac14-\sum_j\frac{t_{ij}^2}{U^2}\left\langle\tfrac14-\mathbf S_i\cdot\mathbf S_j\right\rangle=\frac14(1-2D_i).
\]

Here \(D_i=2\sum_j(t_{ij}^2/U^2)\langle P_s^{ij}\rangle\) is the double occupancy: half of each bond's charge excitation puts the pair on \(i\). The right side is what \((S_i^z)^2=\tfrac14(n_i-2n_{i\uparrow}n_{i\downarrow})\) requires at \(\langle n_i\rangle=1\).

### A case solvable at any \(U\)

For two sites, let \(|I\rangle=(|d_1\rangle+|d_2\rangle)/\sqrt2\). Then \(\langle I|T|s\rangle=-2t\), and the ground state is \(\cos\theta|s\rangle+\sin\theta|I\rangle\). Its energy \(U\sin^2\theta-2t\sin2\theta\) is lowest at \(\tan2\theta=4t/U\).

The operator \(S_1^z-S_2^z\) turns \(|s\rangle\) into the triplet and annihilates \(|I\rangle\), so the singlet–triplet matrix element is \(\cos\theta\). For small \(t/U\), \(\theta\approx2t/U\) and \(\cos\theta\approx1-2t^2/U^2\), which is (4) with \(z=1\). For \(U\to0\) it tends to \(1/\sqrt2\), whereas the second-order formula becomes negative: the expansion is useless there.

### The state changes as well

Equation (4) compares two operators in the same effective state. It is not the whole difference from a nearest-neighbour Heisenberg calculation. The next exchange terms are of order \(t^4/U^3\), smaller than \(J\) by \((t/U)^2\), so they can change \(|\phi\rangle\) at the same order as the operator correction. Their effect on the moment depends on the lattice and must be computed separately.

### Numbers for a six-site ring

Take \(t=0.4\) eV and \(U=4\) eV, so \(t/U=0.1\) and \(J=4(0.4)^2/4=0.16\) eV. With \(z=2\), equation (4) gives \(1-4(0.1)^2=0.96\).

A finite ring has no spontaneous moment, so I add \(-hM\) with \(h=J/2=0.08\) eV. This shifts the hopping denominators by a relative amount of order \(h/U\sim(t/U)^2\), which affects the factor only at fourth order. Diagonalizing the Hubbard ring and transforming its low-energy states numerically gives these moments per site, in units of \(\hbar\):

- nearest-neighbour Heisenberg model: 0.4043
- bare spin in the full effective state: 0.4021
- physical spin: 0.3876

The last two have the ratio 0.964, close to 0.96. The operator correction is \(-0.0146\) and the state correction \(-0.0022\). This split is itself defined only up to fourth-order terms: if the field is left out of the transformation, the bare moment is 0.4025 instead of 0.4021. The state correction comes mainly from two opposing effects. The field couples to the physical spin and is therefore slightly weakened in the effective model, which lowers the moment; the further exchange terms partly offset this.

The state correction divided by \((t/U)^2\) is \(-0.030\) at \(t/U=0.0025\) but \(-0.22\) at \(t/U=0.1\). On this ring it is therefore mostly of higher order at \(t/U=0.1\). Its small size here says nothing about other lattices.

At zero field the lowest triplet is instructive. Its energy is 0.1095 eV in the Hubbard ring and 0.1096 eV in the Heisenberg ring, yet its intensity per site is 0.679 instead of 0.737 \(\hbar^2\), which is 8% below the Heisenberg value. Such close agreement of the energies is particular to this value of \(t/U\), but it makes the point: agreement of an excitation energy does not show that the bare spin is the right observable.

The total staggered weight per site in the spin band falls from 0.777 with the bare spin to 0.718 \(\hbar^2\) with the physical one. The weight near \(U\) is 0.0040, about 7% of that loss. Equation (5) gives \(4(0.1)^2(0.25-0.467/3)=0.0038\), using the Heisenberg bond correlation \(-0.467\) and \(\langle P_{T0}\rangle=\tfrac14+\tfrac13\langle\mathbf S_i\cdot\mathbf S_j\rangle\) for a singlet state.

Equation (3) was also tested on a five-site cluster with unequal hoppings on all bonds. Doubling \(t/U\) raised the residual by a factor 15.9, as expected for an omitted fourth-order term. The program also checks \(F_{\mathbf q}\) at three wavevectors of the ring, equation (4) on a cluster with \(z=3\), and the two-site result.

### Using the result

For a square lattice with \(z=4\) and \(t/U=0.1\), the moment factor is \(1-8(0.1)^2=0.92\) and the leading-order Bragg factor is \(1-16(0.1)^2=0.84\). These are second-order estimates, not tested here on a square cluster, and the omitted fourth-order terms can matter more there than on the ring. On the six-site \(z=3\) cluster, which has many four-site loops, the moment ratio at \(t/U=0.1\) and \(h=J/2\) is 0.954 against 0.940 from second order, so the formula overstates the reduction there by about 30%. On the ring, the computed moment ratio at \(t/U=0.15\) is 0.929, while second order gives 0.910, so the formula overstates the reduction there by about a quarter.

Apply the factor when the moment comes from a spin model, preferably one that includes the fourth-order exchange. Do not apply it when the moment was computed directly in the Hubbard model, because that spin is already the physical one. Away from half filling the derivation fails at its first step, since electrons can then hop without creating a doubly occupied site.

## Computed results

```
SIX-SITE RING, z = 2
hopping t = 0.40 eV
repulsion U = 4.00 eV
t/U = 0.100
exchange J = 4t^2/U = 0.1600 eV
staggered field h = J/2 = 0.0800 eV
Staggered moment per site in the field (units of hbar)
  nearest-neighbour Heisenberg = 0.40434
  bare spin, exact effective state = 0.40214
  physical spin = 0.38756
  state correction = -0.00221
  operator correction = -0.01458
  total change = -0.01679
  ratio physical/bare = 0.96374
  second-order factor 1-4(t/U)^2 = 0.96000
State correction divided by (t/U)^2 (hbar)
  at t/U = 0.0025: -0.0297
  at t/U = 0.1000: -0.2206
Lowest triplet at zero field, intensity per site (hbar^2)
  nearest-neighbour Heisenberg = 0.73685
  bare spin, exact effective state = 0.73498
  physical spin = 0.67945
  ratio physical/bare = 0.92445
  squared second-order factor = 0.92160
  triplet energy, Hubbard = 0.10955 eV
  triplet energy, Heisenberg = 0.10956 eV
Staggered weight <M^2>/N at zero field (hbar^2)
  bare spin, exact effective state = 0.77654
  physical, spin band = 0.71818
  physical, near energy U = 0.00399
  leading formula near U = 0.00377
  physical, total = 0.72216
Heisenberg bond correlation <S_i.S_j> = -0.46713 hbar^2
double occupancy per site D = 0.02612
leading formula for D = 0.02869
Moment ratio physical/bare at h = J/2: t/U, exact, 2nd order
  0.05  0.99024  0.99000
  0.10  0.96374  0.96000
  0.15  0.92869  0.91000
DIMER, z = 1, same t and U
  exact matrix element = 0.98196 hbar
  second order 1-2(t/U)^2 = 0.98000 hbar
SQUARE LATTICE, z = 4, same t/U, second-order formula
  moment factor 1-8(t/U)^2 = 0.9200
  Bragg factor 1-16(t/U)^2 = 0.8400
TESTS: growth when t/U doubles (16 = 4th order, 4 = 2nd order)
  residual, unequal five-site cluster = 15.93
  residual, ring, staggered wavevector = 15.95
  residual, z = 3 cluster = 15.77
  state correction, t/U from 0.0025 = 4.068
  state correction, t/U from 0.01 = 4.982
```
